\textbf{Student.} A free electron has a propagator with a simple pole at $p^2=m^2$. Why should its coupling to photons do more than shift the mass and rescale the residue?

\textbf{Lecturer.} A photon can carry arbitrarily little energy, so the continuum of states made of an electron and photons begins at the electron mass itself, and no gap isolates a pole. We shall compute the propagator to all orders in the charge in the Bloch--Nordsieck model and see what takes the place of the pole.

Set $\hbar=c=1$, take the metric $\eta_{\mu\nu}=\mathrm{diag}(1,-1,-1,-1)$, and use Heaviside--Lorentz units, so that $\alpha=e^2/4\pi$. The particle has a charge $q$ of magnitude $Ze$, with $Z=1$ for the electron, and its coupling is
\begin{equation}
a=\frac{q^2}{4\pi}=Z^2\alpha .
\end{equation}
We normalise the propagator $S(p)$ so that for a free particle it is $1/(\gamma\cdot p-m)$. For a future-pointing unit vector $u$, $u^2=1$, the matrices $P_\pm=(1\pm\gamma\cdot u)/2$ are complementary projectors. With the choice $u=p/\sqrt{p^2}$ we have $\gamma\cdot p=\sqrt{p^2}\,(P_+-P_-)$, and therefore
\begin{equation}\label{split}
\frac{\gamma\cdot p+m}{p^2-m^2}=\frac{P_+}{\sqrt{p^2}-m}-\frac{P_-}{\sqrt{p^2}+m}.
\end{equation}
The whole of the free pole lies in the $P_+$ block.

\textbf{Student.} That is the free particle. What do you assume once the field is present?

\textbf{Lecturer.} There are three premises. The first is that we keep the $P_+$ block of the Dirac operator, at fixed $u$, and drop the rest. The anticommutator $\{\gamma^\mu,\gamma\cdot u\}=2u^\mu$ gives $\gamma^\mu P_+=P_-\gamma^\mu+u^\mu$, and hence
\begin{equation}
P_+\gamma^\mu P_+=u^\mu P_+ .
\end{equation}
Within this block each $\gamma^\mu$ becomes the number $u^\mu$. The propagator is then $S=P_+G$, where $G$ is a scalar function.

The second premise is that the charge has a rigid spherical distribution in the rest frame of $u$. The particle couples to the potential averaged over that distribution, which I call $\mathcal A_\mu$. A Fourier component of $A_\mu$ whose wave vector has length $\kappa$ enters $\mathcal A_\mu$ multiplied by the form factor, and we choose
\begin{equation}\label{form}
f(\kappa)=e^{-\kappa b/2},\qquad b>0 .
\end{equation}
The length $b$ sets the size of the distribution and cuts off the large wave numbers, while $f(0)=1$ says that the total charge is $q$.

The third premise is that no other charged field is present and that the photon is massless, with the free propagator of a covariant gauge,
\begin{equation}\label{photon}
D_{\mu\nu}(k)=\frac{-i}{k^2+i0}\left[\eta_{\mu\nu}-(1-\xi)\frac{k_\mu k_\nu}{k^2+i0}\right].
\end{equation}
This is the Fourier transform of $\langle T A_\mu(x)A_\nu(0)\rangle$. The values $\xi=0$, $1$ and $3$ are the Landau, Feynman and Fried--Yennie gauges.

\textbf{Student.} The first premise removes the spin coupling and the recoil, since $u$ cannot change. So you are not solving the full Dirac theory.

\textbf{Lecturer.} The results are statements about the model that these three premises define, and within it we shall not expand in $a$. With bare mass $m_0$, the Green function in a prescribed potential obeys
\begin{equation}\label{green}
(H-m_0)\,G(x,y|A)=\delta^4(x-y),\qquad H=u\cdot(i\partial-q\mathcal A).
\end{equation}
The prescription $m_0\to m_0-i0$ selects the solution that carries positive energy forward in time. The proper-time method writes the inverse operator as an integral,
\begin{equation}
\frac{1}{H-m_0+i0}=-i\int_0^\infty ds\,e^{is(H-m_0+i0)},
\end{equation}
in which the $i0$ removes the contribution of the upper limit. We thus need $U(s)=e^{isH}\delta^4(x-y)$, which satisfies
\begin{equation}
\frac{\partial U}{\partial s}=-\left(u\cdot\partial+iq\,u\cdot\mathcal A(x)\right)U,\qquad U(0)=\delta^4(x-y).
\end{equation}

\textbf{Student.} The potential is an arbitrary function, and it does not commute with the derivative. How can you solve that in closed form?

\textbf{Lecturer.} The equation is of first order and contains no matrices, so it transports its initial value along the straight line through $y$ with tangent $u$. The solution is
\begin{equation}\label{transport}
U(s)=\delta^4(x-y-us)\,e^{\Phi},\qquad
\Phi=-iq\int_0^s d\tau\;u\cdot\mathcal A(y+u\tau).
\end{equation}
To verify it, differentiate with respect to $s$. The delta function supplies $-u\cdot\partial$. The exponential supplies $-iq\,u\cdot\mathcal A(y+us)$, and the delta function sets $y+us$ equal to $x$. The parameter $s$ is the proper time along the line, and the effect of the field is the phase accumulated on it.

\textbf{Student.} That holds for a prescribed field. In the quantum theory you must average over $A$, and the weight includes the fermion determinant. Are you dropping the closed loops of the particle without saying so?

\textbf{Lecturer.} They vanish in this model. In the rest frame of $u$, equation \eqref{transport} with $s>0$ shows that the Green function is zero unless $x^0$ is later than $y^0$. The logarithm of the determinant is a sum of closed loops of free Green functions. A loop with two or more vertices would require each vertex to be later than the one before it, all the way round, which is impossible. The loop with one vertex is the charge density of the vacuum, which we set to zero by normal ordering the current. The determinant is therefore independent of $A$, and the average is Gaussian with covariance \eqref{photon}.

Now $\Phi$ is linear in $A$. By Wick's theorem its odd moments vanish, and $\langle\Phi^{2n}\rangle$ is the sum over $(2n)!/(2^n n!)$ pairings, each equal to $\langle\Phi^2\rangle^n$. Summing the exponential series gives
\begin{equation}
\langle e^{\Phi}\rangle=\sum_{n=0}^\infty\frac{\langle\Phi^2\rangle^n}{2^n n!}=e^{W(s)},\qquad W=\tfrac12\langle\Phi^2\rangle .
\end{equation}
Define the correlation function of the potential along the line, $K(\tau)=u^\mu u^\nu\langle T\mathcal A_\mu(u\tau)\mathcal A_\nu(0)\rangle$. It is even in $\tau$, so the double integral over the square of side $s$ reduces to a single one:
\begin{equation}\label{Wdef}
W(s)=-\frac{q^2}{2}\int_0^s\! d\tau_1\int_0^s\! d\tau_2\,K(\tau_1-\tau_2)
=-q^2\int_0^s d\tau\,(s-\tau)K(\tau).
\end{equation}
The average does not depend on $y$. We multiply by $e^{ip\cdot(x-y)}$ and integrate over $x$ with the delta function, which leaves
\begin{equation}\label{Gs}
G(p)=-i\int_0^\infty ds\;e^{i(u\cdot p-m_0+i0)s}\,e^{W(s)} .
\end{equation}
All numbers of virtual photons, with crossed and uncrossed lines, are contained in $e^W$.

\textbf{Student.} Then everything depends on $K$, and the gauge term in \eqref{photon} has a double pole. I want to see that integral done.

\textbf{Lecturer.} Work in the rest frame of $u$, where we need $D_{00}$, and do the frequency integral first at fixed $\kappa$. For $\tau>0$ the contour closes in the lower half plane, clockwise round the pole at $k_0=\kappa-i0$. The two residues there are
\begin{equation}
\begin{aligned}
\mathrm{Res}\,\frac{e^{-ik_0\tau}}{k_0^2-\kappa^2}&=\frac{e^{-i\kappa\tau}}{2\kappa},\\
\mathrm{Res}\,\frac{k_0^2\,e^{-ik_0\tau}}{(k_0^2-\kappa^2)^2}
&=\left.\frac{d}{dk_0}\frac{k_0^2\,e^{-ik_0\tau}}{(k_0+\kappa)^2}\right|_{k_0=\kappa}
=\frac{e^{-i\kappa\tau}}{4\kappa}\,(1-i\kappa\tau).
\end{aligned}
\end{equation}
They enter $D_{00}$ with the coefficients $-i$ and $i(1-\xi)$, and the contour supplies a factor $-2\pi i$. Hence
\begin{equation}\label{mode}
d(\kappa,\tau)\equiv\int\frac{dk_0}{2\pi}\,e^{-ik_0\tau}D_{00}(k)
=-\frac{e^{-i\kappa\tau}}{4\kappa}\left[1+\xi+(1-\xi)\,i\kappa\tau\right].
\end{equation}
Both potentials in $K$ are taken at the same spatial point, and each carries one form factor, so
\begin{equation}\label{Kint}
K(\tau)=\frac{1}{2\pi^2}\int_0^\infty d\kappa\,\kappa^2f(\kappa)^2\,d(\kappa,\tau).
\end{equation}
Put $z=b+i\tau$ and use $\int_0^\infty\kappa^n e^{-\kappa z}d\kappa=n!/z^{n+1}$. Replacing $i\tau$ by $z-b$ in the second step, we get
\begin{equation}\label{K}
K(\tau)=-\frac{1}{8\pi^2}\left[\frac{1+\xi}{z^2}+\frac{2(1-\xi)\,i\tau}{z^3}\right]
=-\frac{1}{8\pi^2}\left[\frac{3-\xi}{z^2}-\frac{2(1-\xi)\,b}{z^3}\right].
\end{equation}
The combination $3-\xi$ has appeared as the sum of $1+\xi$ and $2(1-\xi)$. With the two constants
\begin{equation}\label{gh}
g=\frac{a(3-\xi)}{2\pi},\qquad h=\frac{a(1-\xi)}{2\pi},
\end{equation}
this reads $-q^2K=g/z^2-2hb/z^3$.

Equation \eqref{Wdef} says that $W''(s)=-q^2K(s)$ with $W(0)=W'(0)=0$. Integrating each term twice from zero gives
\begin{equation}
\begin{aligned}
\int_0^s\frac{(s-\tau)\,d\tau}{(b+i\tau)^2}&=\ln\left(1+\frac{is}{b}\right)-\frac{is}{b},\\
\int_0^s\frac{2b\,(s-\tau)\,d\tau}{(b+i\tau)^3}&=\frac{is}{b+is}-\frac{is}{b},
\end{aligned}
\end{equation}
with the principal branch of the logarithm. Therefore
\begin{equation}\label{W}
W(s)=-i\,\delta m\,s+g\ln\left(1+\frac{is}{b}\right)-h\,\frac{is}{b+is},
\qquad \delta m=\frac{g-h}{b}=\frac{a}{\pi b}.
\end{equation}

\textbf{Student.} The linear term shifts the mass in \eqref{Gs}. Both $g$ and $h$ depend on the gauge, so why should I trust that shift?

\textbf{Lecturer.} The parameter $\xi$ cancels in $g-h$. What remains is the electrostatic energy of the distribution \eqref{form}:
\begin{equation}
\frac12\int\frac{d^3k}{(2\pi)^3}\,\frac{q^2f^2}{\kappa^2}
=\frac{a}{\pi}\int_0^\infty d\kappa\,e^{-\kappa b}=\frac{a}{\pi b}.
\end{equation}
The physical mass $m=m_0+\delta m$ is thus the same for every $\xi$. We measure the distance below the mass shell by
\begin{equation}
\varepsilon=m-u\cdot p ,
\end{equation}
and the propagator becomes
\begin{equation}\label{Greal}
G=-i\int_0^\infty ds\;e^{-i(\varepsilon-i0)s}\left(1+\frac{is}{b}\right)^{g}\exp\left(-\frac{ihs}{b+is}\right).
\end{equation}
The last factor tends to the constant $e^{-h}$ at long times. The factor before it goes as $s^g$ and has no finite non-zero limit unless $g=0$.

\textbf{Student.} You picked an exponential form factor because it makes the integrals easy. The power $s^g$ could be a product of that choice.

\textbf{Lecturer.} Take any $f$ that is smooth for $\kappa\ge0$, has $f(0)=1$, and falls together with its derivatives faster than any power. Repeated integration by parts in \eqref{Kint} gives, for large $\tau$,
\begin{equation}
\begin{aligned}
\int_0^\infty d\kappa\,\kappa f^2e^{-i\kappa\tau}&=\frac{1}{(i\tau)^2}+O(\tau^{-3}),\\
\int_0^\infty d\kappa\,\kappa^2 f^2e^{-i\kappa\tau}&=\frac{2}{(i\tau)^3}+O(\tau^{-4}).
\end{aligned}
\end{equation}
The leading terms come from the end point $\kappa=0$. They give $K=(3-\xi)/(8\pi^2\tau^2)+O(\tau^{-3})$, and so $W''=-g/s^2+O(s^{-3})$. Two integrations produce a linear term, a constant, the term $g\ln s$, and a remainder of order $1/s$. The shape of the distribution affects the mass shift and the constant, while the coefficient of $\ln s$ is fixed by the total charge and the gauge. Since it comes from $\kappa\to0$, the logarithm is an infrared effect.

\textbf{Student.} But for $\xi<3$ the modulus of $e^W$ grows without bound. An amplitude for a state to remain itself cannot exceed one.

\textbf{Lecturer.} That bound is the Cauchy--Schwarz inequality, and it requires a positive norm. With a positive norm, the correlation function of a Hermitian operator is a sum of terms $e^{-iE\tau}$ with non-negative weights. At $\xi=1$, equation \eqref{mode} gives the weight $-1/(2\kappa)$, so the space of states used in the covariant gauge has an indefinite norm. Moreover, a gauge transformation $\mathcal A_\mu\to\mathcal A_\mu+\partial_\mu\chi$ multiplies \eqref{transport} by $e^{-iq[\chi(x)-\chi(y)]}$. The propagator is gauge dependent, and $|e^W|^2$ is not a probability.

\textbf{Student.} Even so, \eqref{Greal} is an oscillating integral of a growing function. How do you extract its behaviour at small $\varepsilon$?

\textbf{Lecturer.} Take $\varepsilon>0$ and turn the contour onto the negative imaginary axis. The integrand is singular at $s=ib$, in the upper half plane. In the fourth quadrant it is analytic, and the factors that multiply the first exponential are bounded by a power of $|s|$. Replace $i0$ by $i\zeta$ with $\zeta>0$. On the arc $s=\rho e^{-i\theta}$, $0\le\theta\le\pi/2$, the first exponential has modulus $e^{-\rho(\zeta\cos\theta+\varepsilon\sin\theta)}$, so the arc contributes nothing as $\rho\to\infty$. By Cauchy's theorem we may put $s=-i\sigma$, and then let $\zeta\to0$:
\begin{equation}\label{Geuc}
G=-\int_0^\infty d\sigma\;e^{-\varepsilon\sigma}\left(1+\frac{\sigma}{b}\right)^{g}\exp\left(-\frac{h\sigma}{b+\sigma}\right).
\end{equation}
This converges for every real $g$ and $h$. At $a=0$ it gives $G=-1/\varepsilon$, the pole of \eqref{split}.

To test for a pole, define $N=-\varepsilon G$. A simple pole means that $N$ has a finite non-zero limit as $\varepsilon\to0$, and that limit is the residue in the variable $u\cdot p$. With $\lambda=\varepsilon b$ and $v=\varepsilon\sigma$,
\begin{equation}\label{N}
N=\int_0^\infty dv\,e^{-v}\left(1+\frac{v}{\lambda}\right)^{g}\exp\left(-\frac{hv}{\lambda+v}\right).
\end{equation}
For $g>-1$ we take out the power of $\lambda$ and write
\begin{equation}\label{Q}
\begin{aligned}
N&=e^{-h}\,\Gamma(1+g)\,\lambda^{-g}\,Q(\lambda),\\
Q(\lambda)&=\frac{1}{\Gamma(1+g)}\int_0^\infty dv\,e^{-v}(\lambda+v)^g\exp\left(\frac{h\lambda}{\lambda+v}\right).
\end{aligned}
\end{equation}
For $\lambda\le1$ the integrand of $Q$ is bounded by $e^{|h|}e^{-v}(1+v)^g$ if $g\ge0$, and by $e^{|h|}e^{-v}v^g$ if $-1<g<0$. Both bounds are integrable. By dominated convergence the integral tends to Euler's integral for $\Gamma(1+g)$, so $Q\to1$ and
\begin{equation}\label{asym}
G\simeq-\frac{e^{-h}\,\Gamma(1+g)}{\varepsilon\,(\varepsilon b)^{g}}\qquad(\varepsilon b\to0,\ g>-1).
\end{equation}
Here and below, $\simeq$ means that the relative difference of the two sides tends to zero.

\textbf{Student.} A limit along the positive real axis is not yet a branch point. You have not shown what happens when $\varepsilon$ goes round the origin, and you have excluded $g\le-1$.

\textbf{Lecturer.} Both points follow from one series. In \eqref{N} write the last factor as $e^{-h}\exp[h\lambda/(\lambda+v)]$ and expand it in powers of $h$. Since $0<\lambda/(\lambda+v)\le1$, the expansion converges uniformly and can be integrated term by term. In terms of the incomplete gamma function $\Gamma(\nu,\lambda)=\int_\lambda^\infty t^{\nu-1}e^{-t}dt$, the result for any real $g$ is
\begin{equation}\label{series}
G=-b\,e^{\lambda-h}\,\lambda^{-1-g}\sum_{n=0}^\infty\frac{(h\lambda)^n}{n!}\,\Gamma(1+g-n,\lambda).
\end{equation}
Let $g$ not be an integer. We can then insert the expansion
\begin{equation}
\Gamma(\nu,\lambda)=\Gamma(\nu)-\sum_{k=0}^\infty\frac{(-1)^k\lambda^{\nu+k}}{k!\,(\nu+k)},
\end{equation}
which separates $G$ into two parts:
\begin{equation}\label{branch}
\begin{aligned}
G&=-b\,e^{\lambda-h}\left[\lambda^{-1-g}\,T_1(\lambda)-T_2(\lambda)\right],\\
T_1&=\sum_{n=0}^\infty\frac{\Gamma(1+g-n)}{n!}\,(h\lambda)^n,\\
T_2&=\sum_{n=0}^\infty\sum_{k=0}^\infty\frac{h^n(-\lambda)^k}{n!\,k!\,(1+g-n+k)} .
\end{aligned}
\end{equation}
The ratio of successive terms of $T_1$ is $h\lambda/[(n+1)(g-n)]$, which tends to zero. The factors $1+g-n+k$ in $T_2$ are no smaller in modulus than the distance from $g$ to the nearest integer. Both series therefore define entire functions of $\lambda$, and $T_1(0)=\Gamma(1+g)$ is not zero.

One circuit round $\lambda=0$ multiplies the first part of \eqref{branch} by $e^{-2\pi ig}\neq1$ and leaves the second unchanged. The mass shell is a branch point. The integral \eqref{Geuc} is analytic for $\mathrm{Re}\,\varepsilon>0$, and we lay the cut along $\varepsilon<0$, that is $u\cdot p>m$, where the continuum lies. For non-integer $g<-1$ the expression in \eqref{asym} is still the leading non-analytic term, but it vanishes at the threshold, where $G$ tends to a finite value.

\textbf{Student.} So far I see a scalar function of $u\cdot p$. Where is the electron propagator as a function of $p^2$?

\textbf{Lecturer.} For timelike $p$ with positive energy and $p^2<m^2$, choose $u=p/\sqrt{p^2}$. Then $\varepsilon=m-\sqrt{p^2}$ and $m^2-p^2=\varepsilon(2m-\varepsilon)$. For $\varepsilon/m\to0$ it follows that
\begin{equation}
(\varepsilon b)^{-g}\simeq\left(\frac{2}{mb}\right)^{g}\left(\frac{m^2}{m^2-p^2}\right)^{g}.
\end{equation}
In \eqref{split} the coefficient of $P_-$ is smaller than that of $P_+$ by the factor $\varepsilon/(2m-\varepsilon)$, so in the same limit $-P_+/\varepsilon$ may be replaced by the free propagator. Inserting both relations into $S=P_+G$ with \eqref{asym} gives the result:
\begin{equation}\label{result}
\begin{gathered}
S(p)\simeq C\,\frac{\gamma\cdot p+m}{p^2-m^2}\left(\frac{m^2}{m^2-p^2}\right)^{g},\\
g=\frac{Z^2\alpha\,(3-\xi)}{2\pi},\qquad
C=e^{-h}\,\Gamma(1+g)\left(\frac{2}{mb}\right)^{g}.
\end{gathered}
\end{equation}
For the electron $g=\alpha(3-\xi)/2\pi$. The formula holds under our three premises, for $g>-1$, in the limit in which both $\varepsilon b$ and $\varepsilon/m$ tend to zero.

\textbf{Student.} The mass in that bracket looks artificial, because the scale in \eqref{asym} was $1/b$. And could higher orders in $a$ not change the exponent?

\textbf{Lecturer.} The scale in the bracket is a convention: changing it multiplies $C$ by a constant. That constant is independent of $p$ and can be absorbed in the normalisation of the field, whereas no such rescaling removes the power of $m^2-p^2$. As for the exponent, the Gaussian average made $W$ linear in $a$, so in this model $g$ has no further terms. The higher orders build up the power itself, through
\begin{equation}\label{logs}
\left(\frac{m^2}{m^2-p^2}\right)^{g}=\sum_{n=0}^\infty\frac{g^n}{n!}\,\ln^n\frac{m^2}{m^2-p^2}.
\end{equation}
The variable of this series is $g$ times the logarithm, which grows without bound at the mass shell however small the non-zero $g$ may be.

\textbf{Student.} Then is there any gauge in which I get my simple pole back?

\textbf{Lecturer.} Look at the limit of $N$. For $g>0$, equation \eqref{Q} shows that $N$ diverges as $\lambda^{-g}$; this includes positive integer $g$, for which the leading term is a pole of order $1+g$. For any $g<0$, the integrand of \eqref{N} is bounded by $e^{|h|-v}$ and tends to zero at each $v>0$, so $N\to0$. For $g=0$ we have $N\to e^{-h}$. A finite non-zero residue therefore exists if and only if $g=0$, which for a charged particle means $\xi=3$, the Fried--Yennie gauge. There $h=-a/\pi$, and the residue is $e^{a/\pi}$.

\textbf{Student.} Does the cut disappear in that gauge?

\textbf{Lecturer.} It remains, in a weaker term. Put $g=0$ in \eqref{series}. The term $n=0$ contains $\Gamma(1,\lambda)=e^{-\lambda}$ and gives the pole. The term $n=1$ contains $\Gamma(0,\lambda)=-\ln\lambda+O(1)$. For $n\ge2$, dropping $e^{-t}$ from the defining integral gives $\lambda^{n-1}\Gamma(1-n,\lambda)\le1/(n-1)$, so the remaining sum is bounded. At fixed $a$, as $\lambda\to0$,
\begin{equation}\label{FY}
G=-e^{a/\pi}\left[\frac1\varepsilon+\frac{ab}{\pi}\ln(\varepsilon b)+O(b)\right]\qquad(\xi=3).
\end{equation}
The leading singularity is a simple pole, and a logarithmic cut starts at the same point.

\textbf{Student.} For the electron in the Feynman gauge the exponent is just $\alpha/\pi=0.00232$. Can we see the power law in a case where it is large?

\textbf{Lecturer.} We never required $a$ to be small, so take a bare lead ion, with $Z=82$ and a given mass $m=208$ amu. We model it as a rigid charge without internal excitations that obeys \eqref{green}. That equation contains no spin, so we use the scalar $G$, which is the coefficient of $P_+$ in \eqref{result}. For the size parameter we assume $b=10$ fm. By the third premise there are no electron loops, and the numbers that follow belong to this model.

The coupling is $a=Z^2\alpha=49.07$, and the condition $g>-1$ becomes $\xi<3.128$. With $\hbar$ and $c$ restored, the cutoff energy is $\hbar c/b=19.7$ MeV, and the mass shift, already included in $m$, is $\delta m\,c^2=308$ MeV in every gauge. Go below the mass shell by $\varepsilon_1=10$ keV and by $\varepsilon_2=1$ keV, so that $\lambda_1=0.000507$ and $\lambda_2=0.0000507$. Equation \eqref{gh} and numerical integration of \eqref{Q} give the following values.

\begin{center}
\begin{tabular}{ccccccc}
$\xi$ & $g$ & $h$ & $Q(\lambda_1)$ & $Q(\lambda_2)$ & $\log_{10}N(\varepsilon_1)$ & $\log_{10}N(\varepsilon_2)$\\
\hline
0 & $23.428$ & $7.809$ & $1.00068$ & $1.00007$ & $96.809$ & $120.237$\\
1 & $15.619$ & $0$ & $1.00051$ & $1.00005$ & $64.325$ & $79.943$\\
3 & $0$ & $-15.619$ & $0.96322$ & $0.99452$ & $6.767$ & $6.781$
\end{tabular}
\end{center}

\textbf{Student.} How do I read the branch point and the pole from these numbers?

\textbf{Lecturer.} In all three gauges $Q$ moves towards one as $\varepsilon$ falls, and at $\varepsilon_2$ it is within one per cent of that limit. The covariant formula \eqref{result} gives $N\simeq C\,[m^2/(m^2-p^2)]^g$. At $\varepsilon_2$ its decimal logarithm is $120.237$, $79.943$ and $6.783$ for $\xi=0$, $1$ and $3$, to be compared with the last column.

Coming ten times closer to the mass shell raises $N$ by $23.43$ powers of ten in the Landau gauge and by $15.62$ in the Feynman gauge, in agreement with the non-integer exponents $g$. In the Fried--Yennie gauge the same step changes $N$ by a factor of $1.032$, and $N$ approaches the finite residue $e^{a/\pi}$, whose decimal logarithm is $6.783$.